# Recursive Green functions for transmission through a nanoscale GaN contact: verification in Python

```python
# RESULT UNDER TEST: a recursive Green function for a metal/n+ GaN contact gives
# reflection R and transmission T with R + T = number of open metal modes, and
# agrees with a direct sparse solution of the same scattering problem.
# Symbols: a grid step, t = hbar^2/(2 m a^2) hopping, U electron potential energy,
# mu Fermi level above the GaN band edge, chi transverse modes, gamma = hbar*v/a.
# Energies in eV from the Fermi level, lengths in nm. x runs from metal into GaN.
import numpy as np
import mpmath as mp
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy import constants as sc

C0 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # hbar^2/(2 m0), eV nm^2
E2 = sc.e / sc.epsilon_0 * 1e9                    # e^2/eps0, eV nm
KB = sc.k / sc.e
G0 = 2 * sc.e**2 / sc.h
WIDTH, DOPING, BARRIER, RIPPLE = 7.0, 0.1, 0.6, 0.2
MASS, EPS_STATIC, EPS_OPTICAL, GAP = 0.20, 9.5, 5.3, 3.4
METAL_DEPTH, MOBILITY = 5.5, 100.0                # eV, cm2/Vs


def fermi_level(mass, kelvin):
    c, kT = C0 / mass, KB * kelvin
    eps = c * (np.arange(1, 16) * np.pi / WIDTH)**2
    def excess(mu):
        filled = kT * np.logaddexp(0, (mu - eps) / kT).sum()
        return filled / (2 * np.pi * c * WIDTH) - DOPING
    return brentq(excess, -1, 3)


def spill_profile(x, bend, mu, curvature):
    """Band bending with Thomas-Fermi electrons instead of an empty layer."""
    def slope(_, v):
        s = np.clip(1 - v / mu, 0, 1)
        return -np.sqrt(np.maximum(
            2 * curvature * (v - 0.4 * mu * (1 - s**2.5)), 0))
    return solve_ivp(slope, (0, x[-1]), [bend], t_eval=x, rtol=1e-10,
                     atol=1e-12, max_step=0.05).y[0]


class Contact:
    def __init__(self, a=0.25, mass=MASS, kelvin=300.0, ripple=RIPPLE,
                 charge=1.0, image_eps=None, spill=False, length=10.0):
        self.a, self.c, self.kT = a, C0 / mass, KB * kelvin
        self.t = self.c / a**2
        self.M, self.N = round(WIDTH / a) - 1, round(length / a)
        self.mu = fermi_level(mass, kelvin)
        self.metal = -METAL_DEPTH * mass          # velocity-matched band bottom
        self.bend = BARRIER + self.mu
        self.curv = E2 * DOPING * charge / EPS_STATIC
        self.xd = np.sqrt(2 * self.bend / self.curv)
        self.ripple = ripple
        j = np.arange(1, self.M + 1)
        self.chi = np.sqrt(2 / (self.M + 1)) * np.sin(
            np.pi * np.outer(j, j) / (self.M + 1))
        self.eps = 2 * self.t * (1 - np.cos(np.pi * j / (self.M + 1)))
        x, y = (np.arange(self.N) + 0.5) * a, j * a
        self.U = self.potential(x[:, None], y[None, :])
        if spill:
            flat = self.bend * np.clip(1 - x / self.xd, 0, None)**2
            new = spill_profile(x, self.bend, self.mu, self.curv)
            self.U = self.U + (new - flat)[:, None]
        if image_eps:
            image = E2 / (16 * np.pi * image_eps) * (1 / x - 1 / length)
            self.U = np.maximum(self.U - image[:, None], self.metal)

    def potential(self, x, y):
        q = 2 * np.pi / WIDTH
        return (-self.mu + self.bend * np.clip(1 - x / self.xd, 0, None)**2
                + self.ripple * np.cos(q * y) * np.exp(-q * x))

    def lead(self, E, bottom):
        """exp(ika) for every mode (decaying root if closed), and gamma."""
        cosine = 1 - (E - bottom - self.eps) / (2 * self.t)
        root = np.sqrt(np.abs(cosine**2 - 1))
        phase = np.where(np.abs(cosine) < 1, cosine + 1j * root,
                         cosine - np.sign(cosine) * root)
        return phase, 2 * self.t * phase.imag

    def slices(self, U=None):
        U = self.U if U is None else U
        hop = np.eye(self.M, k=1) + np.eye(self.M, k=-1)
        base = 4 * self.t * np.eye(self.M) - self.t * hop
        return [base + np.diag(row) for row in U]


def recursive(con, E, blocks=None, reflect=True):
    """Transmission matrix (GaN mode, metal mode), R, open metal modes."""
    blocks = con.slices() if blocks is None else blocks
    t, chi, one = con.t, con.chi, np.eye(con.M)
    pL, gamL = con.lead(E, con.metal)
    pR, gamR = con.lead(E, -con.mu)
    sigL, sigR = -t * (chi * pL) @ chi.T, -t * (chi * pR) @ chi.T
    g = np.linalg.inv(E * one - blocks[0] - sigL)
    first, far = g, g
    for i in range(1, len(blocks)):
        A = E * one - blocks[i] - t * t * g
        if i == len(blocks) - 1:
            A = A - sigR
        g = np.linalg.inv(A)
        step = g @ far
        if reflect:
            first = first + t * t * far.T @ step
        far = -t * step
    sL, sR = np.sqrt(gamL), np.sqrt(gamR)
    tmat = sR[:, None] * (chi.T @ far @ chi) * sL
    n_open = int((gamL > 0).sum())
    if not reflect:
        return tmat, None, n_open
    r = 1j * sL[:, None] * (chi.T @ first @ chi) * sL - np.diag(gamL > 0)
    return tmat, (np.abs(r)**2).sum(), n_open


def direct(con, E, U=None):
    """Wave functions from one sparse matrix; T, R, bond currents, norm/flux."""
    U = con.U if U is None else U
    t, chi, N, M = con.t, con.chi, con.N, con.M
    def second_difference(n):
        return sp.diags([-t, 2 * t, -t], [-1, 0, 1], shape=(n, n))
    H = (sp.kron(second_difference(N), sp.identity(M))
         + sp.kron(sp.identity(N), second_difference(M)) + sp.diags(U.ravel()))
    pL, gamL = con.lead(E, con.metal)
    pR, gamR = con.lead(E, -con.mu)
    endL = sp.csr_matrix(([1.0], ([0], [0])), shape=(N, N))
    endR = sp.csr_matrix(([1.0], ([N - 1], [N - 1])), shape=(N, N))
    sigma = (sp.kron(endL, -t * (chi * pL) @ chi.T)
             + sp.kron(endR, -t * (chi * pR) @ chi.T))
    A = (E * sp.identity(N * M) - H - sigma).tocsc().astype(complex)
    inc = np.flatnonzero(gamL > 0)
    source = np.zeros((N * M, len(inc)), complex)
    source[:M] = chi[:, inc] * (1j * gamL[inc] * pL[inc])
    psi = splu(A).solve(source).reshape(N, M, len(inc))
    out = chi.T @ psi[-1]
    T = (gamR[:, None] * np.abs(out)**2 / gamL[inc]).sum()
    back = chi.T @ psi[0]
    back[inc, np.arange(len(inc))] -= pL[inc]
    R = (gamL[:, None] * np.abs(back)**2 / gamL[inc]).sum()
    bonds = 2 * t * (np.conj(psi[:-1]) * psi[1:]).imag.sum(axis=1)
    norm = ((np.abs(psi)**2).sum(axis=(0, 1)) / gamL[inc]).sum()
    return T, R, (bonds / gamL[inc]).sum(axis=1), norm


def mode_T(con, E=0.0, blocks=None):
    """Transmission into each GaN mode, summed over metal modes."""
    return (np.abs(recursive(con, E, blocks, False)[0])**2).sum(axis=1)


def total_T(con, E=0.0, blocks=None):
    return mode_T(con, E, blocks).sum()


def thermal_weight(eps, c, kT):
    """Integral over k_z/(2 pi) of -df/dE at energy eps + c k_z^2."""
    eps = np.atleast_1d(eps)
    kmax = np.sqrt((np.maximum(-eps, 0) + 40 * kT) / c)
    s = np.linspace(0, 1, 2001)
    u = eps[:, None] + c * (kmax[:, None] * s)**2
    f = 1 / (4 * kT * np.cosh(u / (2 * kT))**2)
    return kmax / np.pi * (f.sum(axis=1) - 0.5 * (f[:, 0] + f[:, -1])) / 2000


def channel_integral(con, nodes=10, perfect=False):
    low, top = con.eps[0] - con.mu, 14 * con.kT
    edges = np.concatenate([con.eps - con.mu, con.eps + con.metal, [0.0]])
    pts = [low] + sorted(e for e in edges if low < e < top) + [top]
    z, wz = np.polynomial.legendre.leggauss(nodes)
    theta, wt = np.pi / 4 * (z + 1), np.pi / 4 * wz
    blocks, total = con.slices(), 0.0
    for lo, hi in zip(pts[:-1], pts[1:]):
        e = lo + (hi - lo) * np.sin(theta)**2
        w = wt * (hi - lo) * np.sin(2 * theta) * thermal_weight(e, con.c, con.kT)
        if perfect:
            T = np.array([(con.eps - con.mu < v).sum() for v in e])
        else:
            T = np.array([total_T(con, v, blocks) for v in e])
        total += (w * T).sum()
    return total


def resistivity(con, **kw):
    return WIDTH / (G0 * channel_integral(con, **kw)) * 1e-14   # ohm cm2


def continuum_T(con, metal_mass, depth):
    """Uniform barrier: integrate the Schroedinger equation mode by mode."""
    result = []
    for n in range(1, 20):
        kn2 = (n * np.pi / WIDTH)**2
        q2, k2 = con.mu / con.c - kn2, depth * metal_mass / C0 - kn2
        if q2 <= 0 or k2 <= 0:
            continue
        q, k, ratio = np.sqrt(q2), np.sqrt(k2), metal_mass / MASS
        def rhs(x, f):
            u = -con.mu + con.bend * (1 - x / con.xd)**2
            return [f[1], (u / con.c + kn2) * f[0]]
        f = solve_ivp(rhs, (con.xd, 0), [1 + 0j, 1j * q],
                      rtol=1e-9, atol=1e-11).y[:, -1]
        incident = (f[0] + ratio * f[1] / (1j * k)) / 2
        result.append(q * ratio / k / abs(incident)**2)
    return np.array(result)


base = Contact()
mu, c, kT = base.mu, base.c, base.kT

# Slab density from an explicit integral over in-plane momentum
density = sum(quad(lambda k: k / np.pi / (1 + np.exp(
    (c * (k * k + (n * np.pi / WIDTH)**2) - mu) / kT)), 0, 4)[0]
    for n in range(1, 9)) / WIDTH
assert abs(density / DOPING - 1) < 1e-6

# Poisson equation and zero normal field at a side wall
h, x0, y0 = 1e-3, 1.3, 2.1
P = base.potential
lap = (P(x0 + h, y0) + P(x0 - h, y0) + P(x0, y0 + h) + P(x0, y0 - h)
       - 4 * P(x0, y0)) / h**2
assert abs(lap / (E2 * DOPING / EPS_STATIC) - 1) < 1e-4
assert abs(P(x0, h) - P(x0, -h)) / (2 * h) < 1e-9
h, x0 = 0.05, 3.0
v = spill_profile(np.array([x0 - h, x0, x0 + h]), base.bend, mu, base.curv)
s = np.clip(1 - v[1] / mu, 0, 1)
assert abs((v[0] - 2 * v[1] + v[2]) / h**2 / base.curv - 1 + s**1.5) < 0.01

# Lead self-energy against a long finite chain with slight damping
eta = 3e-4
phases = base.lead(0.0, -mu)[0]
for n in (0, 5):
    z, g = 1j * eta + mu - base.eps[n] - 2 * base.t, 0j
    for _ in range(200000):
        g = 1 / (z - base.t**2 * g)
    assert abs(base.t**2 * g + base.t * phases[n]) < 1e-3

# Recursion against the sparse solve, clean and with a random potential
rng = np.random.default_rng(4)
rough = base.U + rng.uniform(-0.3, 0.3, base.U.shape)
worst_T = worst_R = worst_flux = worst_bond = 0.0
for U in (base.U, rough):
    for E in (-0.35, -0.2, 0.0, 0.2, 0.5):
        tm, R, n_open = recursive(base, E, base.slices(U))
        T = (np.abs(tm)**2).sum()
        Td, Rd, bonds, _ = direct(base, E, U)
        worst_T = max(worst_T, abs(T - Td))
        worst_R = max(worst_R, abs(R - Rd))
        worst_flux = max(worst_flux, abs(R + T - n_open))
        worst_bond = max(worst_bond, np.abs(bonds - T).max())
assert max(worst_T, worst_R, worst_flux, worst_bond) < 1e-9

# An absorber must remove exactly the flux set by the norm of the waves
absorb = 0.005
lossy = base.U - 1j * absorb
tm, R, n_open = recursive(base, 0.0, base.slices(lossy))
loss = n_open - R - (np.abs(tm)**2).sum()
loss_norm = 2 * absorb * direct(base, 0.0, lossy)[3]
assert loss > 1e-3 and abs(loss - loss_norm) < 1e-9

# Uniform barrier: lattice against continuum, mode by mode. Errors of different
# modes can cancel in the total, so the order is read from their rms value.
steps = (0.25, 0.125, 0.0625)
cont_modes = continuum_T(base, MASS, METAL_DEPTH * MASS)
n_gan = len(cont_modes)
lat_modes = np.array([mode_T(Contact(a=a, ripple=0.0, length=4.0))[:n_gan]
                      for a in steps])
mode_err = lat_modes / cont_modes - 1
rms_err = np.sqrt((mode_err**2).mean(axis=1))
T_cont = cont_modes.sum()
total_err = lat_modes.sum(axis=1) / T_cont - 1
assert 3 < rms_err[1] / rms_err[2] < 5
extrapolated = (4 * lat_modes[2] - lat_modes[1]) / 3
assert np.abs(extrapolated / cont_modes - 1).max() < 2e-3
assert abs(extrapolated.sum() / T_cont - 1) < 0.005

# Thermal weight and channel counting
for e in (-0.03, 0.03, 0.05):
    li = mp.re(mp.polylog(-0.5, -mp.exp(-e / kT)))
    closed = -float(li) * np.sqrt(np.pi / (c * kT)) / (2 * np.pi)
    assert abs(thermal_weight(e, c, kT)[0] / closed - 1) < 1e-6
count = sum(quad(lambda k: 1 / np.pi / (1 + np.exp(
    (e - mu + c * k * k) / kT)), 0, 3)[0] for e in base.eps[:7])
perfect = channel_integral(base, perfect=True)
assert abs(perfect / count - 1) < 1e-3

# Grid, length and quadrature
coarse, fine = Contact(a=0.5), Contact(a=0.125)
tm0, R0, n0 = recursive(base, 0.0)
T0 = (np.abs(tm0)**2).sum()
tmc, Rc, nc = recursive(coarse, 0.0)
modes_c, modes_f = (np.abs(tmc)**2).sum(axis=1), mode_T(fine)
Tc, Tf = modes_c.sum(), modes_f.sum()
coarse_defect = abs(Rc + Tc - nc)
assert coarse_defect < 1e-10
assert np.abs(modes_c[:n_gan] / modes_f[:n_gan] - 1).max() > 1e-2
assert abs(total_T(Contact(length=12.0)) / T0 - 1) < 2e-3
rho = resistivity(base)
assert abs(resistivity(base, nodes=20) / rho - 1) < 5e-3
rho_fine = resistivity(fine, nodes=8)

# Remove mode mixing: keep only diagonal mode elements of the potential
chi = base.chi
diagonal = [(chi * (base.eps + 2 * base.t + (chi**2 * row[:, None]).sum(axis=0)))
            @ chi.T for row in base.U]
T_diag = total_T(base, 0.0, diagonal)
uniform = Contact(ripple=0.0)
per_mode = (np.abs(tm0)**2).sum(axis=1)
per_uniform = mode_T(uniform)

# Sizes of neglected effects
donors = DOPING * base.xd * (WIDTH / 2)**2
spread = 1 / np.sqrt(donors)
turn = base.xd * (1 - np.sqrt(mu / base.bend))
def decay(x, gap):
    u = max(-mu + base.bend * (1 - x / base.xd)**2, 0.0)
    return np.sqrt(u * (1 - u / gap) / c)
action = quad(decay, 0, turn, args=(np.inf,))[0]
action_gap = quad(decay, 0, turn, args=(GAP,))[0]
metal_ratio = continuum_T(base, 1.0, METAL_DEPTH).sum() / T_cont
kF = (3 * np.pi**2 * DOPING)**(1 / 3) * 1e9
free_path = sc.hbar * kF / sc.e * MOBILITY * 1e-4 * 1e9
rho_bulk = 10e-7 / (DOPING * 1e21 * sc.e * MOBILITY)
assert base.bend + RIPPLE < GAP

def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())

show("Contact width", WIDTH, "nm", ".1f")
show("Donor density", DOPING * 1e21, "cm^-3", ".1e")
show("Mean barrier", BARRIER, "eV", ".2f")
show("Barrier modulation", RIPPLE, "eV", ".2f")
show("GaN mass / free mass", MASS, "", ".2f")
show("Static permittivity", EPS_STATIC, "", ".1f")
show("Free-electron metal depth", METAL_DEPTH, "eV", ".1f")
show("Model metal depth", -base.metal, "eV", ".2f")
show("Fermi level above GaN band edge", mu, "eV")
show("Depletion width", base.xd, "nm", ".3f")
show("Grid step", base.a, "nm", ".2f")
show("Hopping t", base.t, "eV", ".3f")
print("Slices, sites per slice:", base.N, base.M)
print("Open modes at E_F, metal and GaN:", n0, int((per_mode > 0).sum()))
print("T by GaN mode, modulated:", np.round(per_mode[:n_gan], 4))
print("T by GaN mode, uniform:", np.round(per_uniform[:n_gan], 4))
show("T at E_F", T0, "", ".5f")
show("R at E_F", R0, "", ".5f")
show("T at E_F without mode mixing", T_diag, "", ".5f")
show("Largest |T recursive - T sparse|", worst_T, "", ".1e")
show("Largest |R recursive - R sparse|", worst_R, "", ".1e")
show("Largest |R + T - N|", worst_flux, "", ".1e")
show("Largest bond-current error", worst_bond, "", ".1e")
show("Absorber strength", absorb, "eV", ".3f")
show("Flux lost, from R and T", loss, "", ".6f")
show("Flux lost, from wave norm", loss_norm, "", ".6f")
show("T at E_F, step 0.5 nm", Tc, "", ".5f")
print("T by GaN mode, step 0.5 nm:", np.round(modes_c[:n_gan], 4))
show("Flux defect, step 0.5 nm", coarse_defect, "", ".1e")
show("T at E_F, step 0.125 nm", Tf, "", ".5f")
print("T by GaN mode, step 0.125 nm:", np.round(modes_f[:n_gan], 4))
show("Uniform barrier, continuum T", T_cont, "", ".5f")
for a, row, tot in zip(steps, mode_err, total_err):
    print(f"Error at {a} nm, modes and total (%):",
          np.round(100 * row, 3), f"{100 * tot:.3f}")
show("Rms mode error ratio, last two steps", rms_err[1] / rms_err[2], "", ".2f")
show("Contact resistivity, 300 K", rho, "ohm cm2", ".3e")
show("Same, step 0.125 nm", rho_fine, "ohm cm2", ".3e")
show("Perfect-transmission limit", WIDTH / (G0 * perfect) * 1e-14,
     "ohm cm2", ".3e")
show("Uniform barrier", resistivity(uniform), "ohm cm2", ".3e")
show("Barrier low at edges", resistivity(Contact(ripple=-RIPPLE)),
     "ohm cm2", ".3e")
print("Resistivity divided by the 300 K value above:")
show(" image force, static permittivity",
     resistivity(Contact(image_eps=EPS_STATIC)) / rho, "", ".2f")
show(" image force, optical permittivity 5.3",
     resistivity(Contact(image_eps=EPS_OPTICAL)) / rho, "", ".2f")
show(" electron spill into the barrier",
     resistivity(Contact(spill=True)) / rho, "", ".2f")
show(" donor charge one deviation high",
     resistivity(Contact(charge=1 + spread)) / rho, "", ".2f")
show(" donor charge one deviation low",
     resistivity(Contact(charge=1 - spread)) / rho, "", ".2f")
show(" mass raised by 10 %",
     resistivity(Contact(mass=1.1 * MASS)) / rho, "", ".2f")
show(" 500 K", resistivity(Contact(kelvin=500.0)) / rho, "", ".2f")
show("Donors in depleted half-width cell", donors, "", ".1f")
show("WKB gain in T from nonparabolicity at fixed Fermi level",
     np.exp(2 * (action - action_gap)), "", ".2f")
show("T ratio, free-mass metal / model metal", metal_ratio, "", ".3f")
show("Mean free path at 100 cm2/Vs", free_path, "nm", ".1f")
show("Bulk resistivity term of 10 nm GaN", rho_bulk, "ohm cm2", ".1e")
show("Peak mean field", 10 * 2 * base.bend / base.xd, "MV/cm", ".2f")
show("Mean band bending", base.bend, "eV", ".3f")
show("GaN gap", GAP, "eV", ".1f")
print("all tests passed")
```

Output:

```
Contact width: 7.0 nm
Donor density: 1.0e+20 cm^-3
Mean barrier: 0.60 eV
Barrier modulation: 0.20 eV
GaN mass / free mass: 0.20
Static permittivity: 9.5
Free-electron metal depth: 5.5 eV
Model metal depth: 1.10 eV
Fermi level above GaN band edge: 0.4582 eV
Depletion width: 3.333 nm
Grid step: 0.25 nm
Hopping t: 3.048 eV
Slices, sites per slice: 40 27
Open modes at E_F, metal and GaN: 5 3
T by GaN mode, modulated: [0.1451 0.0449 0.008 ]
T by GaN mode, uniform: [0.1011 0.0435 0.0074]
T at E_F: 0.19793
R at E_F: 4.80207
T at E_F without mode mixing: 0.19034
Largest |T recursive - T sparse|: 1.6e-15
Largest |R recursive - R sparse|: 4.3e-14
Largest |R + T - N|: 4.3e-14
Largest bond-current error: 1.6e-15
Absorber strength: 0.005 eV
Flux lost, from R and T: 0.067800
Flux lost, from wave norm: 0.067800
T at E_F, step 0.5 nm: 0.18508
T by GaN mode, step 0.5 nm: [0.1313 0.0443 0.0095]
Flux defect, step 0.5 nm: 8.9e-16
T at E_F, step 0.125 nm: 0.19965
T by GaN mode, step 0.125 nm: [0.1475 0.0446 0.0076]
Uniform barrier, continuum T: 0.15242
Error at 0.25 nm, modes and total (%): [-1.398  0.973  8.459] -0.288
Error at 0.125 nm, modes and total (%): [-0.297  0.299  2.144] -0.020
Error at 0.0625 nm, modes and total (%): [-0.071  0.079  0.537] -0.002
Rms mode error ratio, last two steps: 3.99
Contact resistivity, 300 K: 1.918e-08 ohm cm2
Same, step 0.125 nm: 1.910e-08 ohm cm2
Perfect-transmission limit: 8.093e-10 ohm cm2
Uniform barrier: 2.529e-08 ohm cm2
Barrier low at edges: 3.002e-08 ohm cm2
Resistivity divided by the 300 K value above:
 image force, static permittivity: 0.64
 image force, optical permittivity 5.3: 0.46
 electron spill into the barrier: 1.71
 donor charge one deviation high: 0.54
 donor charge one deviation low: 3.60
 mass raised by 10 %: 1.18
 500 K: 0.93
Donors in depleted half-width cell: 4.1
WKB gain in T from nonparabolicity at fixed Fermi level: 1.14
T ratio, free-mass metal / model metal: 0.989
Mean free path at 100 cm2/Vs: 9.5 nm
Bulk resistivity term of 10 nm GaN: 6.2e-10 ohm cm2
Peak mean field: 6.35 MV/cm
Mean band bending: 1.058 eV
GaN gap: 3.4 eV
all tests passed
```
